# Mean arrival time of a drifting ion between reflecting and absorbing electrodes

A positive ion starts at the anode side of a dielectric film, at \(x=0\), where it is reflected. It diffuses with diffusivity \(D\), drifts with velocity \(v\) and is removed when it first reaches the cathode at \(x=L\). Its mean arrival time is

\[
\tau=\frac{L}{v}-\frac{D}{v^{2}}\left(1-e^{-vL/D}\right),
\qquad
\tau\to\frac{L^{2}}{2D}\quad (v\to0).
\]

Here \(D>0\) and \(v\) are constant, and \(v\) is positive when it points towards the cathode. The ions are independent of one another, and none re-enters the anode metal. The clock starts when the ion enters the dielectric, so the time needed to ionize and release a metal atom is not included. For copper in an interlayer dielectric, \(\tau\) is the time scale on which a released ion crosses the insulator.

Let \(p(x,t)\) be the probability density of finding the ion at \(x\), still on its way, at time \(t\). Conservation of probability gives

\[
\frac{\partial p}{\partial t}=-\frac{\partial J}{\partial x},
\qquad
J=vp-D\frac{\partial p}{\partial x}.
\]

The first part of the flux \(J\) is drift and the second is diffusion down the gradient. Reflection means \(J(0,t)=0\) for \(t>0\). Absorption means \(p(L,t)=0\), because an ion that touches the cathode is removed at once. At \(t=0\) all the probability sits at the anode.

The probability that the ion has not yet arrived is \(S(t)=\int_0^L p\,dx\), and the density of arrival times is \(-dS/dt\). The mean is therefore

\[
\tau=\int_0^\infty t\left(-\frac{dS}{dt}\right)dt
=\Big[-tS\Big]_0^\infty+\int_0^\infty S\,dt
=\int_0^\infty S\,dt .
\]

The boundary term vanishes if \(S\) decays faster than \(1/t\), and it does. Choose a time \(t_0\), and let \(c>0\) be the probability that an ion starting at the anode arrives within \(t_0\). An ion starting further along and given the same random kicks is never behind the first one, so its chance of arriving within \(t_0\) is at least \(c\). After \(n\) such intervals \(S\le(1-c)^n\), which is exponential decay. The argument holds for either sign of \(v\).

The time-dependent equation need not be solved. Define the time-integrated density

\[
n(x)=\int_0^\infty p(x,t)\,dt,
\qquad\text{so that}\qquad
\tau=\int_0^L n(x)\,dx .
\]

Thus \(n(x)\,dx\) is the mean time spent between \(x\) and \(x+dx\). To find \(n\), consider the probability to the left of a point \(x>0\). Since no flux passes the wall,

\[
\frac{d}{dt}\int_0^x p(x',t)\,dx'=-J(x,t).
\]

The integral on the left starts at 1, because the ion starts at the wall, and ends at 0, because the ion eventually leaves. Integrating over all time gives \(0-1=-\int_0^\infty J\,dt\). The net time-integrated flux through every such point is 1, or

\[
vn-D\frac{dn}{dx}=1,
\qquad n(L)=0 .
\]

For \(v\neq0\) a particular solution is \(1/v\), and the homogeneous equation has the solution \(Ce^{vx/D}\). The condition at \(L\) gives \(C=-e^{-vL/D}/v\), hence

\[
n(x)=\frac{1}{v}\left[1-e^{-v(L-x)/D}\right].
\]

With \(y=L-x\), the remaining integral is

\[
\tau=\frac1v\left[L-\int_0^L e^{-vy/D}\,dy\right]
=\frac{L}{v}-\frac{1}{v}\,\frac{D}{v}\left(1-e^{-vL/D}\right),
\]

which is the stated result. At \(v=0\) the equation is \(-D\,dn/dx=1\). It gives \(n=(L-x)/D\) and \(\tau=L^2/(2D)\) directly, without a limit.

For \(v>0\) the mean time is shorter than the pure drift time \(L/v\), and the mean position shows why. Multiply the conservation law by \(x\) and integrate by parts:

\[
\frac{d}{dt}\int_0^L xp\,dx
=-LJ(L,t)+\int_0^L J\,dx
=-LJ(L,t)+vS(t)+Dp(0,t).
\]

The last term comes from \(-D[p(L,t)-p(0,t)]\) with \(p(L,t)=0\). Now integrate over time. The left side gives zero, since \(\int xp\,dx\) vanishes both at the start and at the end. The total flux into the cathode is 1, so

\[
L=v\tau+Dn(0),
\qquad
\frac{Dn(0)}{L}=\frac{1-e^{-P}}{P},
\qquad P=\frac{vL}{D}.
\]

Drift supplies the distance \(v\tau\). The wall supplies the rest, because it turns back the random steps that would have carried the ion behind its starting point.

The number \(P\) measures drift against diffusion. In terms of it,

\[
\tau=\frac{L^2}{D}\,g(P),
\qquad
g(P)=\frac{P-1+e^{-P}}{P^2}.
\]

For weak drift, \(e^{-P}=1-P+P^2/2-P^3/6+\dots\) gives \(g=1/2-P/6+\dots\), so that

\[
\tau=\frac{L^2}{2D}-\frac{vL^3}{6D^2}+\dots
\]

For \(P\gg1\) the exponential is negligible and \(\tau\simeq L/v-D/v^2\), so diffusion shortens the drift time by the fraction \(1/P\). If the drift points back to the anode, \(v=-|v|\), the same formula becomes

\[
\tau=\frac{D}{v^2}\left(e^{|P|}-1-|P|\right).
\]

The ion must then climb against the field, and for \(|P|\gg1\) the factor \(e^{|P|}\) dominates the time.

As a numerical check, the arrival-time distribution of a chain of 300 cells was integrated over time for \(P=-3\), 0, 0.5 and 4. Its mean agreed with the formula to within \(1.2\times10^{-5}\) of the formula's value.

The spread about the mean follows from the same method. Let \(m(x)=\int_0^\infty t\,p\,dt\). Integration by parts gives \(\int_0^\infty t^2\,(-dS/dt)\,dt=2\int_0^\infty tS\,dt\), so the mean square arrival time is \(2\int_0^L m\,dx\). Multiplying the conservation law by \(t\) and integrating over time gives \(-n\) on the left, hence

\[
vm-D\frac{dm}{dx}=\int_0^x n\,dx',
\qquad m(L)=0 .
\]

At zero drift the right side is \((Lx-x^2/2)/D\). Since \(xm\) vanishes at both ends,

\[
\int_0^L m\,dx=-\int_0^L x\frac{dm}{dx}\,dx
=\frac{1}{D^2}\int_0^L\left(Lx^2-\frac{x^3}{2}\right)dx
=\frac{5L^4}{24D^2}.
\]

The variance is \(5L^4/(12D^2)-L^4/(4D^2)=L^4/(6D^2)\), and the standard deviation divided by the mean is \(\sqrt{2/3}\approx0.82\).

For strong drift, integrate the equation for \(m\) over the film:

\[
v\int_0^L m\,dx+Dm(0)=\int_0^L(L-x)\,n\,dx .
\]

Away from the cathode \(n\simeq1/v\), which makes \(m\simeq x/v^2+D/v^3\) near the anode. The term \(Dm(0)\) is then of order \(D^2/v^3\), and so is the change of the right side caused by the fall of \(n\) near the cathode. To first order in \(D\), the mean square time is therefore \(L^2/v^2\), while \(\tau^2\simeq L^2/v^2-2DL/v^3\). The variance is \(2DL/v^3\) and the relative spread is \(\sqrt{2/P}\).

To use voltages, assume a singly charged ion that obeys the Einstein relation, \(v=qDE/(k_BT)\), where \(T\) is the absolute temperature. In a uniform field \(E=V/L\),

\[
P=\frac{qV}{k_BT}.
\]

The limiting times \(L^2/(2D)\) and \(L/v\) are equal at \(P=2\). The change from diffusion to drift is gradual and centred near twice the thermal voltage \(k_BT/q\), whatever the film thickness. At fixed voltage and temperature \(\tau\) scales as \(L^2\). At fixed field and \(P\gg1\) it scales nearly as \(L\).

Consider Cu\(^+\) in a 100 nm SiO\(_2\) film, with the rough diffusivity \(D=2\times10^{-8}\exp(-0.90\ \text{eV}/k_BT)\) cm\(^2\)/s. In an accelerated test at 448 K and 10 V, the field is 1 MV/cm and \(k_BT=0.03861\) eV. This gives \(D=1.50\times10^{-18}\) cm\(^2\)/s and

\[
v=\frac{(1.50\times10^{-18}\ \text{cm}^2/\text{s})(10^{6}\ \text{V/cm})}{0.03861\ \text{V}}
=3.89\times10^{-11}\ \text{cm/s}.
\]

The drift time \(L/v\) is 71.43 h and \(D/v^2\) is 0.276 h. With \(P=259\) the exponential is negligible, and \(\tau=71.43-0.28=71.15\) h, or about 3 days. The relative spread is 0.088.

At 378 K and 1 V, taken as conditions of use, \(D=2.00\times10^{-20}\) cm\(^2\)/s, \(v=6.15\times10^{-14}\) cm/s and \(P=30.7\). The mean time is \(4.37\times10^4\) h, about 5 years and some 610 times the value in the test. Of this factor, 75 comes from the smaller diffusivity and 10 from the smaller field. The lower \(k_BT\) in the Einstein relation takes back a factor 0.84, and the larger diffusive correction a further 3%.

With the temperature held at 448 K, the voltage has this effect:

| V (V) | P | mean time (h) | wall share of L |
|---:|---:|---:|---:|
| 0 | 0 | 9251 | 1.000 |
| 0.01 | 0.26 | 8501 | 0.881 |
| 0.04 | 1.04 | 6738 | 0.623 |
| 0.20 | 5.18 | 2886 | 0.192 |
| 1.00 | 25.9 | 687 | 0.039 |
| 10.0 | 259 | 71 | 0.004 |

The first row is the diffusive limit. In the last two rows a tenfold rise in voltage shortens the time by a factor 9.7, close to the inverse proportionality of pure drift.

The zero-drift limit requires the field to vanish throughout the film. In a film without charge this means that the total voltage across it is zero, including any built-in voltage between unlike electrodes. At 448 K without applied bias, a built-in voltage of 0.2 V changes 9251 h to 2886 h if it aids the ion, and to about \(1.18\times10^5\) h if it opposes it. In the 10 V test the same 0.2 V is a correction of about 2%, but at 1 V it is one of roughly a fifth.

The linear relation between velocity and field also has a limit. Suppose the ion hops a distance \(a\) at rates \((D/a^2)e^{\pm y}\) along and against the field, with \(y=qEa/(2k_BT)\). Its velocity is \((2D/a)\sinh y\), which reduces to the Einstein value \(2Dy/a\) for small \(y\). With a rough \(a=0.5\) nm, \(y=0.65\) in the test, and the full hopping chain gives 0.935 of the calculated time. Nonlinear hopping thus shortens it by 6 to 7% for this hop length, by 2% for \(a=0.3\) nm and by 16% for \(a=0.8\) nm.

Disorder in the depth of the sites acts the other way. If sites differ in depth but each still releases the ion to left and right in the same proportion, the number of visits to a site does not depend on its depth. The mean time then scales with the average residence time. For a Gaussian spread \(\sigma\) of depths this average contains the factor \(\exp[\sigma^2/(2k_B^2T^2)]\), which is 2.3 for \(\sigma=0.05\) eV at 448 K. The factor should be applied if \(D\) describes a film without this disorder but with the same mean depth. A diffusivity measured in the same film at the same temperature already contains it. Disorder in the barriers between sites behaves differently. Along a single chain it also slows the ion, but in three dimensions ions can go round the high barriers. On a cubic lattice the same spread of 0.05 eV at fixed mean barrier shortens the mean time, by about 20% without a field and 15% at the test field.

The charge of the ions themselves can matter more. Let \(N\) ions per unit area be spread uniformly and held fixed in the film. Gauss's law gives \(dE/dx=qN/(\varepsilon L)\), where \(\varepsilon\) is the permittivity, and the fixed voltage sets the average field:

\[
E(x)=\frac{V}{L}+\frac{qN}{\varepsilon}\left(\frac{x}{L}-\frac12\right).
\]

For \(N=10^{12}\) cm\(^{-2}\) and a relative permittivity of 3.9, \(qN/\varepsilon=0.464\) MV/cm. In the test the field at the anode falls to 0.77 MV/cm, yet the mean time rises by only 1.8%. The ion loses time near the anode and regains most of it near the cathode. With \(s=0.232\), half the field difference divided by the applied field, the average of \(1/E\) rises by the factor \(1+s^2/3+\dots\), which accounts for the 1.8%.

Under the conditions of use, 378 K and 1 V, the same charge reverses the anode field, to \(0.100-0.232=-0.132\) MV/cm. A new ion must first diffuse against the field, and its mean time becomes 59 times longer, about 300 years. This is no prediction of lifetime, since real ionic charge moves and need not have this density. It shows how strongly the uniform-field result can fail. The anode field vanishes at \(N=2\varepsilon V/(qL)\), about \(4.3\times10^{11}\) cm\(^{-2}\), where the mean time is 39% longer than without charge. At \(2\times10^{11}\) cm\(^{-2}\) it is only 6% longer.

The reflecting wall is itself an idealization. Near a metal, the image force \(q^2/(16\pi\varepsilon x^2)\) pulls the ion back, and it balances \(qE\) at

\[
x_{\rm im}=\sqrt{\frac{q}{16\pi\varepsilon E}} .
\]

This distance is 0.96 nm in the test and 3.0 nm in use, or 1% and 3% of the film. Closer to the metal than this, the net force points back to the anode, and an ion escapes only by diffusing against it. If the metal takes back every ion that reaches it, an ion at \(x_{\rm im}\) returns there in about two thirds of cases in the test and three quarters in use. The formula therefore requires that something keep released ions out of the metal, and that the image force not hold them near it for long. With a reflecting wall 0.5 nm from the metal, the image in the anode alone lengthens the mean time by 2% in the test and 19% in use. With the wall at 0.3 nm, the mean time is 1.09 and 3.0 times as long, though the classical image force is only a rough guide so close to the metal. Including the images in the cathode as well, with absorption the same distance from the cathode, lowers these four figures to about 1%, 16%, 1.08 and 2.9. If the metal can take ions back, the anode needs a different boundary condition, and the resulting change in the mean arrival time has not been calculated here.

Electron flow over or through an ideal cathode barrier is negligible in the test. For a rough barrier of 3.1 eV and an electron mass of half the free value, the tunnelling probability is of order \(e^{-264}\), and the Boltzmann factor for thermal emission is of order \(e^{-80}\), or about \(e^{-75}\) if the image force on the electron lowers the barrier by 0.2 eV. Conduction through defects is not covered by these estimates. The test field is about a tenth of a rough breakdown field of 10 MV/cm, which excludes immediate breakdown of good oxide but not slow wear-out.

The test case, at 175 °C and 1 MV/cm, is an illustration and not a model of a particular experiment. The film is thicker than the narrowest line spacings in advanced interconnects, which are tens of nanometres or less. Porous low-k materials can have diffusivities far from the oxide value used here. The result is very sensitive to the activation energy: raising it by 0.1 eV at fixed prefactor multiplies the test time by \(\exp(0.1/0.03861)=13\). The calculated 3 days is therefore an order of magnitude at best. Real interconnects also place a barrier layer between copper and dielectric, which limits the supply of ions and adds a delay before they enter the dielectric, where the clock for \(\tau\) starts. Nor is \(\tau\) a time to failure, because some ions arrive before the mean, while failure may require many ions to accumulate.

## Computed values

```
largest relative error, time-domain test: 1.2e-05
largest error of scaled density profile: 2.6e-07
film thickness: 100 nm
D prefactor (rough): 2.0e-08 cm2/s
activation energy (rough): 0.90 eV
STRESS: 448 K, 10 V, 1.00 MV/cm
  kT: 0.03861 eV
  D: 1.501e-18 cm2/s
  v: 3.889e-11 cm/s
  P = vL/D: 259.0
  L/v: 71.43 h
  D/v^2: 0.276 h
  mean arrival time: 71.15 h = 2.96 days
  relative spread: 0.0878
USE: 378 K, 1 V, 0.10 MV/cm
  kT: 0.03257 eV
  D: 2.002e-20 cm2/s
  v: 6.147e-14 cm/s
  P = vL/D: 30.70
  mean arrival time: 4.371e+04 h = 4.99 years
TABLE at 448 K: V, P, mean time (h), wall share of L
   0.00 V     0.000     9251.07 h  1.0000
   0.01 V     0.259     8501.46 h  0.8810
   0.04 V     1.036     6737.86 h  0.6227
   0.20 V     5.181     2885.93 h  0.1919
   1.00 V    25.903      686.71 h  0.0386
  10.00 V   259.029       71.15 h  0.0039
relative spread at zero drift: 0.8165
NEGLECTED EFFECTS
hop distance (rough): 0.5 nm
  stress time ratio, hopping/linear: 0.9352
trap-depth spread (chosen): 0.05 eV
  stress time ratio with traps: 2.31
time factor for +0.1 eV activation: 13.3
ionic charge (chosen): 1.0e+12 ions/cm2
  field difference across film: 0.464 MV/cm
  stress time ratio with charge: 1.0179
  use anode field with charge: -0.132 MV/cm
  use time ratio with charge: 59.35
built-in voltage (chosen): 0.2 V, no applied bias
  time without it, 448 K: 9251.1 h
  time, aiding: 2885.9 h
  time, opposing: 118303.7 h
image-force distance, stress: 0.96 nm
image-force distance, use: 3.04 nm
stress field / rough breakdown field: 0.10
electron barrier (rough): 3.1 eV
electron mass ratio (rough): 0.5
  tunnelling exponent, stress: 263.6
  thermal emission exponent, stress: 80.3
```
